# Onset of the parasitic surface channel above a buried SiGe layer: verification in Python

```python
"""Onset of the parasitic surface channel in a buried SiGe p-channel.

Result under test: with valence offset D (eV), Si cap thickness t and cap
permittivity eps, classical holes at T -> 0 fill the SiGe up to the sheet
density p* = eps D / (e^2 t); all further holes go to the Si/oxide surface.
At finite T (Boltzmann holes, thick channel) the total density p and the
channel density pc obey
  p = k pc coth( ln(1+k) + (D/2kT)(1 - k pc/p*) ),  k^2 = 1 - exp(-D/kT).
Depletion charge Ndep below the channel lowers the onset to p* - Ndep.
Internal units: nm, V, eV, holes per nm^2 (1 nm^-2 = 1e14 cm^-2).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

OFFSET = 0.15          # eV
CAP = 3.0              # nm
EPS_SI, EPS_OX = 11.7, 3.9
TEMP = 300.0           # K
CHANNEL = 10.0         # nm, SiGe thickness in the quantum calculation
BUFFER = 7.0           # nm, Si below it
M_Z, M_PLANE = 0.28, 0.25   # rough heavy-hole masses (free-electron masses)
BENDING = 0.75         # V, rough band bending in the buffer

Q = sc.e / (sc.epsilon_0 * EPS_SI) * 1e9        # e/eps in V nm
KB = sc.k / sc.e                                # eV/K
HB2M = sc.hbar**2 / (2 * M_Z * sc.m_e) / sc.e * 1e18          # eV nm^2
DOS = M_PLANE * sc.m_e / (np.pi * sc.hbar**2) * sc.e * 1e-18  # 1/(eV nm^2)
TO_CM2 = 1e14


def onset(thickness):
    return OFFSET / (Q * thickness)


def channel_density_formula(total, temp):
    """Invert the finite-temperature law for the channel density."""
    kt = KB * temp
    k = np.sqrt(-np.expm1(-OFFSET / kt))
    start = np.log1p(k) + OFFSET / (2 * kt)
    slope = k * OFFSET / (2 * kt * onset(CAP))
    def mismatch(pc):
        return k * pc / np.tanh(start - slope * pc) - total
    return brentq(mismatch, 1e-12, start / slope * (1 - 1e-10), xtol=1e-14)


def channel_density_poisson(total, temp, h, width, ndep=0.0):
    """Finite-volume Poisson-Boltzmann solution by Newton iteration."""
    vt = KB * temp
    ncap = round(CAP / h)
    n = ncap + round(width / h)
    edge = np.zeros(n)
    edge[:ncap] = -OFFSET / vt
    v = np.full(n, 3.0)             # minus electrostatic hole energy / kT
    field = np.zeros(n + 1)
    field[0], field[-1] = Q * (total + ndep), Q * ndep
    change = np.inf
    for _ in range(600):
        density = np.exp(v + edge)
        field[1:-1] = vt * (v[:-1] - v[1:]) / h
        residual = field[:-1] - field[1:] - Q * h * density
        bands = np.full((3, n), vt / h)
        bands[1] = -2 * vt / h - Q * h * density
        bands[1, 0] += vt / h
        bands[1, -1] += vt / h
        step = solve_banded((1, 1), bands, -residual)
        v += step
        change = np.max(np.abs(step))
        if change < 1e-8:
            break
    assert change < 1e-8, "Poisson-Boltzmann iteration did not converge"
    return h * np.sum(np.exp(v + edge)[ncap:])


def hole_levels(potential, h, count):
    """Lowest levels with hard walls one step beyond both grid ends."""
    n = len(potential)
    return eigh_tridiagonal(2 * HB2M / h**2 + potential,
                            np.full(n - 1, -HB2M / h**2),
                            select="i", select_range=(0, count - 1))


def quantum_profile(total, h=0.1):
    """Self-consistent one-band Schroedinger-Poisson density at TEMP."""
    kt = KB * TEMP
    n = round((CAP + CHANNEL + BUFFER) / h) - 1
    z = h * np.arange(1, n + 1)
    i1, i2 = round(CAP / h) - 1, round((CAP + CHANNEL) / h) - 1
    edge = np.full(n, OFFSET)
    edge[i1:i2 + 1] = 0.0
    edge[[i1, i2]] = OFFSET / 2
    kernel = -Q * h * np.maximum(z[None, :] - z[:, None], 0.0)
    density = np.zeros(n)
    density[i1:i2 + 1] = 1.0
    density *= total / (h * density.sum())
    error = np.inf
    for _ in range(900):
        e, psi = hole_levels(edge + kernel @ density, h, 12)
        def filling(mu):
            return DOS * kt * np.logaddexp(0.0, (mu - e) / kt)
        mu = brentq(lambda m: filling(m).sum() - total, e[0] - 1, e[0] + 1)
        new = (psi**2 / h) @ filling(mu)
        error = np.max(np.abs(new - density)) / np.max(new)
        if error < 1e-6:
            break
        density += 0.08 * (new - density)
    assert error < 1e-6, "Schroedinger-Poisson iteration did not converge"
    cap_holes = h * (density[:i1].sum() + 0.5 * density[i1])
    mid = density[1:-1]
    peak = ((mid > density[:-2]) & (mid > density[2:])
            & (mid > 0.05 * density.max()))
    return cap_holes / total, z[1:-1][peak]


p_star = onset(CAP)
cap_field = Q * p_star                              # V/nm

# Low temperature: the Poisson solution must approach min(p, p*).
cold = {}
for ratio in (0.5, 0.8, 1.0, 1.5, 2.0):
    pc = channel_density_poisson(ratio * p_star, 30.0, 0.01, 10.0)
    cold[ratio] = pc / p_star
    # at the corner p = p* the thermal rounding is several kT/D
    tolerance = 0.06 if ratio == 1.0 else 0.02
    assert abs(cold[ratio] - min(ratio, 1.0)) < tolerance

# Room temperature: Poisson solution against the coth law.
warm = {}
for ratio in (0.5, 1.0, 2.0):
    numeric = channel_density_poisson(ratio * p_star, TEMP, 0.02, 40.0)
    formula = channel_density_formula(ratio * p_star, TEMP)
    warm[ratio] = (numeric / p_star, formula / p_star)
    assert abs(numeric - formula) < 0.01 * p_star
assert abs(warm[1.0][0] - 1) > abs(cold[1.0] - 1)

# Depletion charge: formula against the potential of a uniform space charge,
# and the lowered saturation of the channel against the Poisson solution.
depletion = {}
for doping_cm3 in (1e16, 1e17):
    doping = doping_cm3 * 1e-21                     # nm^-3
    ndep = np.sqrt(2 * doping * BENDING / Q)
    depth = ndep / doping
    bending = quad(lambda x: Q * doping * (depth - x), 0, depth)[0]
    assert abs(bending - BENDING) < 1e-8
    depletion[doping_cm3] = ndep
    pc = channel_density_poisson(1.5 * p_star, 30.0, 0.01, 10.0, ndep)
    assert abs(pc - (p_star - ndep)) < 0.02 * p_star

# Schroedinger solver against the Airy level of a uniform field.
airy_level = -ai_zeros(1)[0][0] * (HB2M * cap_field**2) ** (1 / 3)
grid = 0.1 * np.arange(1, 200)
grid_level = hole_levels(cap_field * grid, 0.1, 1)[0][0]
assert abs(grid_level / airy_level - 1) < 0.005

print(f"valence offset: {OFFSET:.2f} eV; cap: {CAP:.1f} nm")
print(f"relative permittivity: Si {EPS_SI}, oxide {EPS_OX}")
print(f"e/eps of silicon: {Q:.4f} V nm")
print(f"onset density p*: {p_star * TO_CM2:.3e} cm^-2")
print(f"cap field at onset: {cap_field * 10:.3f} MV/cm")
print(f"oxide field at onset: {cap_field * 10 * EPS_SI / EPS_OX:.2f} MV/cm")
for thickness in (2.0, 5.0):
    print(f"p* for {thickness:.0f} nm cap: "
          f"{onset(thickness) * TO_CM2:.2e} cm^-2")
print("30 K, Poisson-Boltzmann: p/p*, channel pc/p*")
for ratio, value in cold.items():
    print(f"  {ratio:.1f}  {value:.3f}")
print("300 K: p/p*, pc/p* from Poisson solver, from coth law")
for ratio, (numeric, formula) in warm.items():
    print(f"  {ratio:.1f}  {numeric:.3f}  {formula:.3f}")
print(f"kT at {TEMP:.0f} K: {KB * TEMP * 1e3:.2f} meV")
print(f"2D Fermi energy at p*, T=0: {p_star / DOS * 1e3:.1f} meV")
print(f"assumed buffer band bending: {BENDING:.2f} V")
for doping_cm3, ndep in depletion.items():
    print(f"N_D {doping_cm3:.0e} cm^-3: Ndep {ndep * TO_CM2:.2e}, "
          f"onset {(p_star - ndep) * TO_CM2:.2e} cm^-2")
print(f"masses: normal {M_Z}, in-plane {M_PLANE} m0")
print(f"SiGe thickness {CHANNEL:.0f} nm, buffer {BUFFER:.0f} nm")
print(f"Airy level in the cap field: {airy_level:.3f} eV")
print(f"same level on the grid: {grid_level:.3f} eV")
print("300 K: p/p*, p (cm^-2), cap share classical, quantum, maxima (nm)")
for ratio in (0.5, 1.0, 2.0, 3.0):
    total = ratio * p_star
    classical = 1 - channel_density_formula(total, TEMP) / total
    share, peaks = quantum_profile(total)
    where = ", ".join(f"{x:.1f}" for x in peaks)
    print(f"  {ratio:.1f}  {total * TO_CM2:.2e}  {classical:.3f}  "
          f"{share:.3f}  [{where}]")
print("OK")
```

Running it gives:

```
valence offset: 0.15 eV; cap: 3.0 nm
relative permittivity: Si 11.7, oxide 3.9
e/eps of silicon: 1.5466 V nm
onset density p*: 3.233e+12 cm^-2
cap field at onset: 0.500 MV/cm
oxide field at onset: 1.50 MV/cm
p* for 2 nm cap: 4.85e+12 cm^-2
p* for 5 nm cap: 1.94e+12 cm^-2
30 K, Poisson-Boltzmann: p/p*, channel pc/p*
  0.5  0.500
  0.8  0.800
  1.0  0.958
  1.5  0.996
  2.0  1.005
300 K: p/p*, pc/p* from Poisson solver, from coth law
  0.5  0.488  0.488
  1.0  0.831  0.831
  2.0  1.041  1.042
kT at 300 K: 25.85 meV
2D Fermi energy at p*, T=0: 31.0 meV
assumed buffer band bending: 0.75 V
N_D 1e+16 cm^-3: Ndep 3.11e+11, onset 2.92e+12 cm^-2
N_D 1e+17 cm^-3: Ndep 9.85e+11, onset 2.25e+12 cm^-2
masses: normal 0.28, in-plane 0.25 m0
SiGe thickness 10 nm, buffer 7 nm
Airy level in the cap field: 0.163 eV
same level on the grid: 0.163 eV
300 K: p/p*, p (cm^-2), cap share classical, quantum, maxima (nm)
  0.5  1.62e+12  0.024  0.063  [4.5]
  1.0  3.23e+12  0.169  0.148  [4.0]
  2.0  6.47e+12  0.479  0.353  [3.5]
  3.0  9.70e+12  0.631  0.502  [1.5, 3.3]
OK
```
